# The Edge Intensity of a Half-Plane at Sigma One: test program

```python
# Result under test: an opaque half-plane (clear for x > 0), imaged in focus by an
# aberration-free scalar system with a uniform circular source that just fills the
# circular pupil (sigma = 1), has intensity 1/3 of clear field at the edge x = 0.
# Symbols: pupil coordinates are in units of NA/wavelength (pupil radius 1),
# x is in units of wavelength/NA, a = half-length of a pupil chord,
# s = source coordinate along the chord, phi = defocus phase at the pupil rim (rad),
# leak = amplitude transmission of the absorber.
import numpy as np
import mpmath as mp
from scipy.integrate import dblquad

pi = np.pi


def grating_edge(sigma=1.0, x=0.0, phi=0.0, leak=0.0, na=0.0,
                 period=400, rows=12, columns=1200):
    """Image near one edge of a very wide grating: explicit sum over
    diffraction orders and source points. na > 0 switches on vector fields."""
    odd = np.arange(-2 * period - 1, 2 * period + 2, 2)
    orders = np.concatenate(([0], odd))
    coeff = np.concatenate(([leak + (1 - leak) / 2],
                            (1 - leak) / (1j * pi * odd)))
    coeff = coeff * np.exp(2j * pi * orders * x / period)
    total = 0.0
    for theta in (np.arange(rows) + 0.5) * pi / (2 * rows):
        sy = sigma * np.sin(theta)
        a = np.sqrt(1 - sy**2)
        s = sigma * np.cos(theta) * ((np.arange(columns) + 0.5) * 2 / columns - 1)
        t = s[:, None] + orders[None, :] / period
        pupil = (np.abs(t) <= a).astype(complex)
        if phi:
            pupil = pupil * np.exp(1j * phi * (t**2 + sy**2))
        if na:
            p, r = na * t, na * sy
            q = np.sqrt(1 - p**2 - r**2)
            cross = -p * r / (1 + q)
            parts = [1 - p**2 / (1 + q), cross, -p,
                     cross, 1 - r**2 / (1 + q), -r * np.ones_like(p)]
            row = sum(np.mean(np.abs((pupil * e) @ coeff)**2) for e in parts) / 2
        else:
            row = np.mean(np.abs(pupil @ coeff)**2)
        total += row * np.cos(theta)**2
    return total * 2 / rows


def edge_partial(sigma):
    """Derived logarithm formula averaged over a source disk, sigma < 1."""
    nodes, weights = np.polynomial.legendre.leggauss(160)
    r = sigma * (nodes + 1) / 2
    angle = (np.arange(800) + 0.5) * 2 * pi / 800
    sx = r[:, None] * np.cos(angle)
    a = np.sqrt(1 - (r[:, None] * np.sin(angle))**2)
    ring = np.mean(np.log((a + sx) / (a - sx))**2, axis=1)
    mean_log2 = np.sum(weights * r * ring) / sigma
    return 0.25 + mean_log2 / (4 * pi**2)


def edge_defocus(phi, rows=24):
    """Principal-value formula with defocus, sigma = 1, s = a*tanh(w)."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    w = np.linspace(-18, 18, 361)
    density = (w[1] - w[0]) / (2 * np.cosh(w)**2)
    total = 0.0
    for theta in (np.arange(rows) + 0.5) * pi / (2 * rows):
        a = np.cos(theta)
        s = a * np.tanh(w)[:, None]
        t = a * nodes[None, :]
        y = phi * (t**2 - s**2)
        quotient = 1j * phi * (t + s) * np.exp(0.5j * y) * np.sinc(y / (2 * pi))
        regular = quotient @ (a * weights)
        amplitude = 0.5 - 0.5j / pi * (-2 * w + regular)
        total += a**2 * np.sum(density * np.abs(amplitude)**2)
    return total * 2 / rows


# Chord mean of the squared logarithm, by direct quadrature
mean_log2 = float(mp.quad(lambda u: mp.log((1 - u) / (1 + u))**2, [-1, 0, 1]) / 2)
edge_chord = 0.25 + mean_log2 / (4 * pi**2)
assert abs(mean_log2 - pi**2 / 3) < 1e-7
assert abs(edge_chord - 1 / 3) < 1e-8

# Full disk by explicit diffraction orders; tolerance: coarse source sampling
edge_grating = grating_edge()
assert abs(edge_grating - 1 / 3) < 1.5e-3

# Matched source and pupil made of two separate intervals
def two_interval_log(s):
    return (mp.log(abs((1 - s) / (mp.mpf('0.6') - s)))
            + mp.log(abs((mp.mpf('-0.6') - s) / (-1 - s))))
log2_two = mp.quad(lambda s: two_interval_log(s)**2, [mp.mpf('0.6'), 0.8, 1])
edge_two = 0.25 + float(log2_two) / 0.4 / (4 * pi**2)
assert abs(edge_two - 1 / 3) < 1e-6

# Matched Gaussian source and pupil, by the real-space coherence integral
def gauss_kernel(y, x):
    return np.exp(-(x**2 + y**2 + (x - y)**2) / 2)
edge_gauss = (dblquad(gauss_kernel, 0, 8, 0, 8)[0]
              / dblquad(gauss_kernel, -8, 8, -8, 8)[0])
assert abs(edge_gauss - 1 / 3) < 1e-6

# Source points outside the pupil complete the incoherent limit
outside = float(mp.quad(lambda u: mp.log((u - 1) / (u + 1))**2,
                        [1, 2, mp.inf])) / (4 * pi**2)
assert abs(outside - 1 / 6) < 1e-6
assert abs(edge_chord + outside - 0.5) < 1e-6

# Smaller sources
edge_07, edge_07_grating = edge_partial(0.7), grating_edge(sigma=0.7)
assert abs(edge_07 - edge_07_grating) < 1.5e-3
small_ratio = (edge_partial(0.1) - 0.25) / (0.1**2 / (4 * pi**2))
assert abs(small_ratio - 1) < 0.02

# Slope at the edge
slope = 16 / (3 * pi)
step = 0.02
slope_grating = (grating_edge(x=step) - grating_edge(x=-step)) / (2 * step)
assert abs(slope_grating - slope) < 0.02

# Leaking absorber, tested with a large complex leakage
test_leak = 0.3 - 0.2j
leak_formula = (1 + test_leak.real + abs(test_leak)**2) / 3
leak_grating = grating_edge(leak=test_leak)
assert abs(leak_formula - leak_grating) < 1.5e-3

# Worked example: chromium edge, low-NA i-line projection, rough typical values
wavelength, na = 365.0, 0.20              # nm, dimensionless
threshold_dose = 60.0                     # mJ/cm2
defocus, chrome, density, flare = 4000.0, 100.0, 3.0, 0.02
length = wavelength / na
slope_nm = slope / length
clear_dose = threshold_dose / edge_chord
low_threshold = 0.30
shift = (low_threshold - 1 / 3) / slope_nm
intensity_there = grating_edge(x=shift / length)
assert abs(intensity_there - low_threshold) < 3e-3

phi = pi * defocus * na**2 / wavelength
defocus_change = edge_defocus(phi) - 1 / 3
defocus_grating = grating_edge(phi=phi) - edge_grating
assert abs(defocus_change - defocus_grating) < 1.5e-3
defocus_series = 5 * phi**2 / (48 * pi**2)
small_phi = 0.1
series_ratio = ((edge_defocus(small_phi) - 1 / 3)
                / (5 * small_phi**2 / (48 * pi**2)))
assert abs(series_ratio - 1) < 0.01

tau = 10**(-density / 2)
leak_plus, leak_minus = (tau + tau**2) / 3, (-tau + tau**2) / 3
edge_09 = edge_partial(0.9)
vector_change = grating_edge(na=na) - edge_grating
flare_change = flare * (0.5 - 1 / 3)      # half-open surroundings, total light kept; relative to a fully open frame
shadow = chrome * na / np.sqrt(1 - na**2)

print(f"Chord mean of squared logarithm: {mean_log2:.8f}")
print(f"Edge intensity, chord quadrature (clear field = 1): {edge_chord:.8f}")
print(f"Edge intensity, grating orders (clear field = 1): {edge_grating:.5f}")
print(f"Edge intensity, matched two-interval pupil: {edge_two:.7f}")
print(f"Edge intensity, matched Gaussian pupil: {edge_gauss:.7f}")
print(f"Added by source points outside pupil: {outside:.7f}")
for value in (0.3, 0.5):
    print(f"Edge intensity, sigma {value}: {edge_partial(value):.5f}")
print(f"Edge intensity, sigma 0.7, formula: {edge_07:.5f}")
print(f"Edge intensity, sigma 0.7, grating: {edge_07_grating:.5f}")
print(f"Edge intensity, sigma 0.9: {edge_09:.5f}")
print(f"Small-sigma law, ratio at sigma 0.1: {small_ratio:.4f}")
print(f"Edge slope, formula (NA/wavelength): {slope:.5f}")
print(f"Edge slope, grating (NA/wavelength): {slope_grating:.5f}")
print(f"Test leakage amplitude: {test_leak}")
print(f"Leaky edge, formula: {leak_formula:.5f}")
print(f"Leaky edge, grating: {leak_grating:.5f}")
print(f"Wavelength: {wavelength:.0f} nm")
print(f"Numerical aperture: {na:.2f}")
print(f"Length unit wavelength/NA: {length:.0f} nm")
print(f"Threshold dose: {threshold_dose:.0f} mJ/cm2")
print(f"Clear-field dose for edge on position: {clear_dose:.1f} mJ/cm2")
print(f"Edge slope: {slope_nm:.3e} per nm")
print(f"Lower relative threshold: {low_threshold:.2f}")
print(f"Edge displacement at lower threshold, linear estimate: {shift:.1f} nm")
print(f"Grating intensity at that position: {intensity_there:.4f}")
print(f"Chromium optical density: {density:.1f}")
print(f"Chromium amplitude leakage: {tau:.4f}")
print(f"Leakage change, in phase: {leak_plus:+.5f}")
print(f"Leakage change, opposite phase: {leak_minus:+.5f}")
print(f"Edge displacement, in-phase leakage, linear estimate: {-leak_plus / slope_nm:.1f} nm")
print(f"Defocus: {defocus:.0f} nm")
print(f"Defocus phase at pupil rim, paraxial: {phi:.4f} rad")
print(f"Defocus change, full formula: {defocus_change:+.5f}")
print(f"Defocus change, grating: {defocus_grating:+.5f}")
print(f"Defocus change, second order: {defocus_series:+.5f}")
print(f"Second-order law, ratio at 0.1 rad: {series_ratio:.5f}")
print(f"Edge displacement, defocus, estimate with in-focus slope: {-defocus_change / slope_nm:.1f} nm")
print(f"Change for sigma 0.9: {edge_09 - 1 / 3:+.5f}")
print(f"Edge displacement, sigma 0.9, estimate with filled-pupil slope: {(1 / 3 - edge_09) / slope_nm:.1f} nm")
print(f"Vector-field change (focus in air, no radiometric factor): {vector_change:+.5f}")
print(f"Flare fraction: {flare:.2f}")
print(f"Flare change: {flare_change:+.5f}")
print(f"Chromium thickness: {chrome:.0f} nm")
print(f"Largest geometric shadow of film: {shadow:.1f} nm")
print(f"Size of intensity change if all rays had that shadow, linear estimate: {shadow * slope_nm:.4f}")
print("success")
```

It prints:

```
Chord mean of squared logarithm: 3.28986813
Edge intensity, chord quadrature (clear field = 1): 0.33333333
Edge intensity, grating orders (clear field = 1): 0.33377
Edge intensity, matched two-interval pupil: 0.3333333
Edge intensity, matched Gaussian pupil: 0.3333333
Added by source points outside pupil: 0.1666667
Edge intensity, sigma 0.3: 0.25239
Edge intensity, sigma 0.5: 0.25727
Edge intensity, sigma 0.7, formula: 0.26684
Edge intensity, sigma 0.7, grating: 0.26684
Edge intensity, sigma 0.9: 0.28909
Small-sigma law, ratio at sigma 0.1: 1.0050
Edge slope, formula (NA/wavelength): 1.69765
Edge slope, grating (NA/wavelength): 1.69524
Test leakage amplitude: (0.3-0.2j)
Leaky edge, formula: 0.47667
Leaky edge, grating: 0.47690
Wavelength: 365 nm
Numerical aperture: 0.20
Length unit wavelength/NA: 1825 nm
Threshold dose: 60 mJ/cm2
Clear-field dose for edge on position: 180.0 mJ/cm2
Edge slope: 9.302e-04 per nm
Lower relative threshold: 0.30
Edge displacement at lower threshold, linear estimate: -35.8 nm
Grating intensity at that position: 0.3011
Chromium optical density: 3.0
Chromium amplitude leakage: 0.0316
Leakage change, in phase: +0.01087
Leakage change, opposite phase: -0.01021
Edge displacement, in-phase leakage, linear estimate: -11.7 nm
Defocus: 4000 nm
Defocus phase at pupil rim, paraxial: 1.3771 rad
Defocus change, full formula: +0.01882
Defocus change, grating: +0.01874
Defocus change, second order: +0.02002
Second-order law, ratio at 0.1 rad: 0.99968
Edge displacement, defocus, estimate with in-focus slope: -20.2 nm
Change for sigma 0.9: -0.04424
Edge displacement, sigma 0.9, estimate with filled-pupil slope: 47.6 nm
Vector-field change (focus in air, no radiometric factor): +0.00076
Flare fraction: 0.02
Flare change: +0.00333
Chromium thickness: 100 nm
Largest geometric shadow of film: 20.4 nm
Size of intensity change if all rays had that shadow, linear estimate: 0.0190
success
```
